# Can ferrous ion make hydroxyl radicals from hydrogen peroxide?: test program

```python
"""
Result under test: the one-electron peroxide potential is
    E_one = 2*E_two - E_radical,
and the Fenton reaction
    Fe2+ + H2O2 + H+ -> Fe3+ + OH(radical) + H2O
has driving force
    E = E_one - E_iron + (RT/F) ln([Fe2+][H2O2][H+]/([Fe3+][OH])).
E_two:     H2O2 + 2H+ + 2e- -> 2H2O
E_radical: OH + H+ + e- -> H2O
E_iron:    Fe3+ + e- -> Fe2+
Potentials are in V against the standard hydrogen electrode.
Concentrations are in mol/L (M), relative to 1 M; water activity is 1.
Hydrolysis and rate constants are rough typical values.
"""
import itertools
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize, minimize_scalar

mp.mp.dps = 50
F = const.physical_constants["Faraday constant"][0]
R = const.R
T = 298.15
VT = R * T / F
LN10 = np.log(10.0)

# Input potentials
E_two, E_radical, E_iron = 1.76, 2.73, 0.77
E_one = 2 * E_two - E_radical
E_cell = E_one - E_iron
K = np.exp(E_cell / VT)

# Half-reactions as columns of (H2O2, OH, H2O, H+, e-)
two_electron = sp.Matrix([-1, 0, 2, -2, -2])
radical_reduction = sp.Matrix([0, -1, 1, -1, -1])
one_electron = sp.Matrix([-1, 1, 1, -1, -1])
content = sp.Matrix([[2, 1, 2, 1, 0],      # hydrogen atoms
                     [2, 1, 1, 0, 0],      # oxygen atoms
                     [0, 0, 0, 1, -1]])    # charge
for reaction in (two_electron, radical_reduction, one_electron):
    assert content * reaction == sp.zeros(3, 1)
a, b = sp.symbols("a b")
weights = sp.solve(list(a * two_electron + b * radical_reduction
                        - one_electron), [a, b], dict=True)[0]
assert weights[a] == 1 and weights[b] == -1

# Standard chemical potentials in J/mol; the water value is arbitrary
mu_water = -200000.0
mu_peroxide = 2 * mu_water + 2 * F * E_two
mu_radical = mu_water + F * E_radical
mu_fe2 = 0.0
mu_fe3 = mu_fe2 + F * E_iron


def electrode_balance(potential, pH):
    """Gibbs energy of one-electron peroxide reduction at an electrode."""
    mu_proton = -R * T * LN10 * pH
    mu_electron = -F * potential
    return mu_radical + mu_water - mu_peroxide - mu_proton - mu_electron


def one_electron_at_pH(pH):
    return E_one - VT * LN10 * pH


for test_pH in (0.0, 2.3, 7.0):
    root = brentq(electrode_balance, -5, 5, args=(test_pH,), xtol=1e-13)
    assert abs(root - one_electron_at_pH(test_pH)) < 1e-9

# Equilibrium extent from equal 1 M reactants at fixed pH 0
standard_gibbs = mu_fe3 + mu_radical + mu_water - mu_fe2 - mu_peroxide


def reduced_gibbs(x):
    return (x * standard_gibbs / (R * T)
            + 2 * x * (np.log(x) - 1)
            + 2 * (1 - x) * (np.log(1 - x) - 1))


minimum = minimize_scalar(reduced_gibbs, bounds=(1e-6, 1 - 1e-6),
                          method="bounded", options={"xatol": 1e-10})
extent = np.sqrt(K) / (1 + np.sqrt(K))
assert abs(minimum.x - extent) < 1e-5

# Is the standard sign settled if each input can be wrong by 10 mV?
input_error = 0.010
corner_cells = [2 * (E_two + s[0] * input_error)
                - (E_radical + s[1] * input_error)
                - (E_iron + s[2] * input_error)
                for s in itertools.product((-1, 1), repeat=3)]
assert min(corner_cells) < 0 < max(corner_cells)
balance_pH = E_cell / (VT * LN10)

# Example: acidic tungsten polishing slurry
pH = 2.3
proton = 10.0 ** (-pH)
peroxide_wt = 2.0
density = 1000.0                           # g/L, rough
peroxide_mass = 2 * 1.008 + 2 * 15.999     # g/mol
peroxide = density * peroxide_wt / 100 / peroxide_mass
iron_total = 5.0e-4
ferrous_fraction = 0.01
fe2 = iron_total * ferrous_fraction
ferric_total = iron_total - fe2
log_beta = np.array([0.0, -2.2, -5.7])     # Fe3+, FeOH2+, Fe(OH)2+
ratios = 10.0 ** log_beta / proton ** np.arange(3)
ferric_fractions = ratios / ratios.sum()
ferric = ferric_total * ferric_fractions


# Hydrolysis fractions from a direct Gibbs minimisation at fixed pH
def hydrolysis_gibbs(logits):
    y = np.concatenate(([0.0], logits))
    y = np.exp(y - y.max())
    x = y / y.sum()
    energy = -LN10 * log_beta + np.arange(3) * np.log(proton)
    return np.sum(x * (energy + np.log(x)))


fit = minimize(hydrolysis_gibbs, [0.0, 0.0], method="Nelder-Mead",
               options={"xatol": 1e-9, "fatol": 1e-15, "maxiter": 2000})
y = np.exp(np.concatenate(([0.0], fit.x)))
assert np.max(np.abs(y / y.sum() - ferric_fractions)) < 1e-5
formal_iron = E_iron + VT * np.log(ferric_fractions[0])
assert formal_iron < E_iron

# Radical production and loss; rough rate constants in 1/(M s)
k_fenton, k_peroxide, k_ferrous = 60.0, 3.0e7, 3.0e8


def steady_radical(ferrous):
    return (k_fenton * ferrous * peroxide
            / (k_peroxide * peroxide + k_ferrous * ferrous))


radical = steady_radical(fe2)
radical_scale = 1e-11


def rates(time, state):
    ferrous = state[0] * fe2
    h2o2 = state[1] * peroxide
    oh = state[2] * radical_scale
    made = k_fenton * ferrous * h2o2
    lost_h2o2 = k_peroxide * oh * h2o2
    lost_ferrous = k_ferrous * oh * ferrous
    return [-(made + lost_ferrous) / fe2,
            -(made + lost_h2o2) / peroxide,
            (made - lost_h2o2 - lost_ferrous) / radical_scale]


run = solve_ivp(rates, (0, 2e-6), [1.0, 1.0, 0.0], method="Radau",
                rtol=1e-8, atol=1e-10)
assert run.success
assert abs(run.y[2, -1] * radical_scale / radical - 1) < 1e-3
radical_lifetime = 1 / (k_peroxide * peroxide + k_ferrous * fe2)
ferrous_lifetime = 1 / (k_fenton * peroxide + k_ferrous * radical)


def driving_force(ferrous, free_ferric, oh):
    return E_cell + VT * np.log(ferrous * peroxide * proton
                                / (free_ferric * oh))


E_drive = driving_force(fe2, ferric[0], radical)


# Driving force as a finite difference of the mixture Gibbs energy.
# The ferric product can be any of three hydrolysis species.
def force_from_gibbs(oh, channel):
    mu_ferric = [mu_fe3 + i * mu_water - R * T * LN10 * log_beta[i]
                 for i in range(3)]
    standards = [mu_fe2, mu_peroxide, mu_radical] + mu_ferric
    start = [fe2, peroxide, oh] + list(ferric)
    change = [-1, -1, 1, 0, 0, 0]
    change[3 + channel] = 1
    rt = mp.mpf(R * T)

    def total(step):
        result = mp.mpf(0)
        for c0, nu, mu in zip(start, change, standards):
            c = mp.mpf(c0) + nu * step
            result += c * (mp.mpf(mu) + rt * (mp.log(c) - 1))
        result += step * (1 - channel) * mp.mpf(mu_water)
        result += step * (channel - 1) * rt * mp.log(mp.mpf(proton))
        return result

    h = mp.mpf(min(start)) * mp.mpf("1e-6")
    return float(-(total(h) - total(-h)) / (2 * h * mp.mpf(F)))


for channel in range(3):
    assert abs(force_from_gibbs(radical, channel) - E_drive) < 1e-8

radical_limit = K * fe2 * peroxide * proton / ferric[0]
assert abs(force_from_gibbs(radical_limit, 0)) < 1e-8

# A hundredfold lower ferrous concentration leaves the force almost fixed
fe2_low = fe2 / 100
ferric_low = (iron_total - fe2_low) * ferric_fractions[0]
E_low = driving_force(fe2_low, ferric_low, steady_radical(fe2_low))
assert abs(E_low - E_drive) < 1e-3

# Separate contributions
term_acid = VT * np.log(proton)
term_peroxide = VT * np.log(peroxide)
term_iron = VT * np.log(fe2 / ferric[0])
term_radical = -VT * np.log(radical)
without_radical = E_drive - term_radical
assert without_radical < 0 < E_drive

# Sizes of some neglected effects. The hydrolysis and rate constants
# keep their 298.15 K values, so their own thermal shifts are left out.
charges = np.array([1, 2, 3, 2, 1])
cations = np.array([proton, fe2, ferric[0], ferric[1], ferric[2]])
nitrate = np.sum(charges * cations)
ionic_strength = 0.5 * (np.sum(charges ** 2 * cations) + nitrate)
root_I = np.sqrt(ionic_strength)
davies = 0.509 * (root_I / (1 + root_I) - 0.3 * ionic_strength)
shift_activity = VT * LN10 * davies * (3 ** 2 - 2 ** 2)
K_peroxo = 3e-3        # Fe3+ + H2O2 = FeHO2(2+) + H+, rough
peroxo_ratio = K_peroxo * peroxide / proton
shift_peroxo = VT * np.log(1 + peroxo_ratio * ferric_fractions[0])
T_use = 323.15
shift_thermal = (E_drive - E_cell) * (T_use / T - 1)
entropy_size = 150.0   # J/(mol K), assumed magnitude
shift_entropy = entropy_size * (T_use - T) / F
shift_radical = VT * LN10
shift_inputs = max(corner_cells) - E_cell
total_shift = sum(abs(s) for s in (
    shift_activity, shift_peroxo, shift_thermal,
    shift_entropy, shift_radical, shift_inputs))
assert total_shift < E_drive

print(f"Two-electron peroxide potential: {E_two:.2f} V")
print(f"Hydroxyl radical potential: {E_radical:.2f} V")
print(f"Iron potential (input): {E_iron:.2f} V")
print(f"One-electron peroxide potential: {E_one:.2f} V")
print(f"Wrong direct subtraction: {E_two - E_radical:.2f} V")
print(f"One-electron potential at pH 7: {one_electron_at_pH(7):.3f} V")
print(f"Temperature: {T:.2f} K; RT/F: {VT:.5f} V")
print(f"Shift per pH unit: {VT * LN10:.5f} V")
print(f"Standard Fenton cell potential: {E_cell:.3f} V")
print(f"Standard Gibbs energy: {standard_gibbs / 1000:.2f} kJ/mol")
print(f"Equilibrium constant: {K:.2f} (dimensionless)")
print(f"Extent from 1 M reactants, pH 0: {extent:.3f} (fraction)")
print(f"Assumed error of each input: {input_error * 1000:.0f} mV")
print(f"Lowest standard cell potential: {min(corner_cells):.3f} V")
print(f"Highest standard cell potential: {max(corner_cells):.3f} V")
print(f"Balance pH, other activities one: {balance_pH:.2f}")
print(f"Slurry pH: {pH:.1f}; H+: {proton:.3e} M")
print(f"Peroxide content: {peroxide_wt:.1f} wt%")
print(f"Peroxide concentration: {peroxide:.3f} M")
print(f"Total dissolved iron: {iron_total:.2e} M")
print(f"Ferrous concentration: {fe2:.2e} M")
print(f"Total ferric concentration: {ferric_total:.3e} M")
print(f"Log10 beta1, beta2: {log_beta[1]:.1f}, {log_beta[2]:.1f}")
print(f"Free Fe3+ fraction of Fe(III): {ferric_fractions[0]:.3f}")
print(f"Free Fe3+ concentration: {ferric[0]:.3e} M")
print(f"Formal iron potential in slurry: {formal_iron:.3f} V")
print(f"Fenton rate constant: {k_fenton:.0f} 1/(M s)")
print(f"Radical + peroxide constant: {k_peroxide:.1e} 1/(M s)")
print(f"Radical + ferrous constant: {k_ferrous:.1e} 1/(M s)")
print(f"Steady radical concentration: {radical:.3e} M")
print(f"Radical lifetime: {radical_lifetime * 1e9:.1f} ns")
print(f"Ferrous lifetime: {ferrous_lifetime * 1000:.1f} ms")
print(f"Acidity term: {term_acid:.3f} V")
print(f"Peroxide term: {term_peroxide:.3f} V")
print(f"Iron ratio term: {term_iron:.3f} V")
print(f"Radical dilution term: {term_radical:.3f} V")
print(f"Sum without radical dilution: {without_radical:.3f} V")
print(f"Fenton driving force in slurry: {E_drive:.3f} V")
print(f"Reaction Gibbs energy: {-F * E_drive / 1000:.1f} kJ/mol")
print(f"Largest supported radical level: {radical_limit:.2e} M")
print(f"Supported/steady radical: {radical_limit / radical:.2e} (ratio)")
print(f"Force at 100x less ferrous: {E_low:.3f} V")
print(f"Ionic strength: {ionic_strength:.4f} M")
print(f"Activity shift at fixed hydrolysis: {shift_activity * 1000:.1f} mV")
print(f"Ferric peroxo complex shift: {shift_peroxo * 1000:.1f} mV")
print(f"Polishing temperature: {T_use:.2f} K")
print(f"Thermal shift of log terms: {shift_thermal * 1000:.1f} mV")
print(f"Assumed entropy size: {entropy_size:.0f} J/(mol K)")
print(f"Entropy shift size: {shift_entropy * 1000:.1f} mV")
print(f"Tenfold radical error: {shift_radical * 1000:.1f} mV")
print(f"Input potential error: {shift_inputs * 1000:.1f} mV")
print(f"Sum of neglected sizes: {total_shift * 1000:.0f} mV")
print("no test failed")
```

Output:

```
Two-electron peroxide potential: 1.76 V
Hydroxyl radical potential: 2.73 V
Iron potential (input): 0.77 V
One-electron peroxide potential: 0.79 V
Wrong direct subtraction: -0.97 V
One-electron potential at pH 7: 0.376 V
Temperature: 298.15 K; RT/F: 0.02569 V
Shift per pH unit: 0.05916 V
Standard Fenton cell potential: 0.020 V
Standard Gibbs energy: -1.93 kJ/mol
Equilibrium constant: 2.18 (dimensionless)
Extent from 1 M reactants, pH 0: 0.596 (fraction)
Assumed error of each input: 10 mV
Lowest standard cell potential: -0.020 V
Highest standard cell potential: 0.060 V
Balance pH, other activities one: 0.34
Slurry pH: 2.3; H+: 5.012e-03 M
Peroxide content: 2.0 wt%
Peroxide concentration: 0.588 M
Total dissolved iron: 5.00e-04 M
Ferrous concentration: 5.00e-06 M
Total ferric concentration: 4.950e-04 M
Log10 beta1, beta2: -2.2, -5.7
Free Fe3+ fraction of Fe(III): 0.428
Free Fe3+ concentration: 2.117e-04 M
Formal iron potential in slurry: 0.748 V
Fenton rate constant: 60 1/(M s)
Radical + peroxide constant: 3.0e+07 1/(M s)
Radical + ferrous constant: 3.0e+08 1/(M s)
Steady radical concentration: 9.999e-12 M
Radical lifetime: 56.7 ns
Ferrous lifetime: 28.3 ms
Acidity term: -0.136 V
Peroxide term: -0.014 V
Iron ratio term: -0.096 V
Radical dilution term: 0.651 V
Sum without radical dilution: -0.226 V
Fenton driving force in slurry: 0.425 V
Reaction Gibbs energy: -41.0 kJ/mol
Largest supported radical level: 1.52e-04 M
Supported/steady radical: 1.52e+07 (ratio)
Force at 100x less ferrous: 0.425 V
Ionic strength: 0.0071 M
Activity shift at fixed hydrolysis: 11.4 mV
Ferric peroxo complex shift: 3.6 mV
Polishing temperature: 323.15 K
Thermal shift of log terms: 33.9 mV
Assumed entropy size: 150 J/(mol K)
Entropy shift size: 38.9 mV
Tenfold radical error: 59.2 mV
Input potential error: 40.0 mV
Sum of neglected sizes: 187 mV
no test failed
```
